# Finding the Metal Fraction of a Switching Oxide from Its Conductivity: a program that tests the result

```python
"""Inverse Bruggeman problem for a two-phase switching oxide.

Result under test: for metallic conductivity s_m, insulating conductivity
s_i and mixture conductivity s, the metallic volume fraction is
    f = (s - s_i) (s_m + (d-1) s) / (d s (s_m - s_i)),
with d = 3 for spherical domains and d = 2 for cylinders through a film.
For s_m/s_i = 10000 and s = s_m/10, d = 3 gives about 40 percent metal.
Independent roads: radial field solution, numerical roots of the original
balance, and Kirchhoff equations on random cubic networks.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import cg


def balance(f, s, s_m, s_i, d=3):
    """Bruggeman balance, zero for a consistent mixture."""
    return (f * (s_m - s) / (s_m + (d - 1) * s)
            + (1 - f) * (s_i - s) / (s_i + (d - 1) * s))


def metal_fraction(s, s_m, s_i, d=3):
    """Derived closed inverse."""
    return (s - s_i) * (s_m + (d - 1) * s) / (d * s * (s_m - s_i))


def mixture_root(f, s_m, s_i):
    """Forward solution found numerically from the balance."""
    return brentq(lambda s: balance(f, s, s_m, s_i), s_i, s_m,
                  xtol=1e-13 * s_m, rtol=1e-13)


def inner_field(s_p, s, d):
    """Field in a unit-radius inclusion, far field 1, by finite volumes."""
    wall, cells = 40.0, 8000
    h = wall / cells
    face = np.arange(cells + 1) * h
    r = (np.arange(cells) + 0.5) * h
    sigma = np.where(r < 1.0, s_p, s)
    link = np.zeros(cells + 1)
    link[1:-1] = (face[1:-1] ** (d - 1) / h
                  * 2 * sigma[1:] * sigma[:-1] / (sigma[1:] + sigma[:-1]))
    link[-1] = wall ** (d - 1) * s / (h / 2)
    angular = sigma * (face[1:] ** (d - 1) - face[:-1] ** (d - 1)) / r
    bands = np.zeros((3, cells))
    bands[0, 1:] = -link[1:-1]
    bands[1] = link[1:] + link[:-1] + angular
    bands[2, :-1] = -link[1:-1]
    source = np.zeros(cells)
    source[-1] = link[-1] * wall
    u = solve_banded((1, 1), bands, source)
    k = int(0.5 / h)
    return u[k] / r[k]


def network_conductivity(f, seed, kind, s_i, size=16):
    """Periodic cubic network under unit mean field; metal conductance 1."""
    rng = np.random.default_rng(seed)
    n = size ** 3
    index = np.arange(n).reshape(size, size, size)
    neighbours = [np.roll(index, -1, axis=a).ravel() for a in range(3)]
    if kind == "bond":
        metal = rng.permutation(3 * n) < f * 3 * n
        g = np.where(metal, 1.0, s_i).reshape(3, n)
    else:
        cell = np.where(rng.permutation(n) < f * n, 1.0, s_i)
        g = np.array([2 * cell * cell[j] / (cell + cell[j])
                      for j in neighbours])
    start = np.tile(np.arange(n), 3)
    end = np.concatenate(neighbours)
    flat = g.ravel()
    diagonal = (np.bincount(start, flat, minlength=n)
                + np.bincount(end, flat, minlength=n))
    off = coo_matrix((flat, (start, end)), shape=(n, n))
    matrix = (diags(diagonal) - off - off.T).tocsr()
    drive = -g[0] + np.bincount(neighbours[0], g[0], minlength=n)
    v, info = cg(matrix, drive, M=diags(1 / diagonal))
    assert info == 0
    heat = 0.0
    for a in range(3):
        drop = v - v[neighbours[a]] + (1.0 if a == 0 else 0.0)
        heat += np.sum(g[a] * drop ** 2)
    return heat / n


def network_fraction(kind, fractions, target, s_i, seeds):
    """Metal fraction at the target, interpolated between given fractions.

    The standard error covers sampling only. For the bond network the
    interpolation bias, about 0.004, is several times larger.
    """
    found = []
    for seed in seeds:
        values = np.array([network_conductivity(f, seed, kind, s_i)
                           for f in fractions])
        assert values[0] < target < values[-1]
        assert np.all(np.diff(values) > 0)
        found.append(np.interp(np.log(target), np.log(values), fractions))
    return np.mean(found), np.std(found, ddof=1) / np.sqrt(len(found))


# Round model inputs; conductivities in S/cm
s_m, ratio = 1000.0, 1.0e4
s_i, s = s_m / ratio, s_m / 10
f3 = metal_fraction(s, s_m, s_i)
f2 = metal_fraction(s, s_m, s_i, d=2)

# Field in a single inclusion; tolerance covers grid and distant wall
for d in (2, 3):
    for s_p in (s_m, s_i):
        formula = d * s / (s_p + (d - 1) * s)
        assert abs(inner_field(s_p, s, d) / formula - 1) < 3e-3
field_m = 3 * s / (s_m + 2 * s)
field_i = 3 * s / (s_i + 2 * s)
mean_field = f3 * field_m + (1 - f3) * field_i
mean_current = f3 * s_m * field_m + (1 - f3) * s_i * field_i
assert abs(mean_field - 1) < 1e-12
assert abs(mean_current / s - 1) < 1e-12
metal_share = f3 * s_m * field_m / mean_current

# Inverse against numerical roots in f, for several conductivities
for d in (2, 3):
    for trial in (0.3, 5.0, 100.0, 700.0):
        root = brentq(lambda f: balance(f, trial, s_m, s_i, d), 0, 1,
                      xtol=1e-14)
        assert abs(root - metal_fraction(trial, s_m, s_i, d)) < 1e-10
assert abs(f3 - 0.40) < 0.005

# Forward quadratic and slope against numerical roots of the balance
forward = {}
for f in (0.20, 1 / 3, 0.40, 0.50):
    b = (3 * f - 1) * s_m + (2 - 3 * f) * s_i
    quadratic = (b + np.sqrt(b * b + 8 * s_m * s_i)) / 4
    forward[f] = mixture_root(f, s_m, s_i)
    assert abs(quadratic / forward[f] - 1) < 1e-7
slope = (2 + s_m * s_i / s ** 2) / (3 * (s_m - s_i))
step = 1e-4
numeric_slope = 2 * step / (mixture_root(f3 + step, s_m, s_i)
                            - mixture_root(f3 - step, s_m, s_i))
assert abs(numeric_slope / slope - 1) < 1e-4

# Perfect-insulator limit, approached numerically
f_limit = (1 + 2 * s / s_m) / 3
f_near_limit = brentq(lambda f: balance(f, s, s_m, 1e-9 * s_m), 0, 1)
assert abs(f_near_limit - f_limit) < 1e-7
f_ratio100 = metal_fraction(s, s_m, s_m / 100)

# Other mixing rules
f_parallel = (s - s_i) / (s_m - s_i)
f_series = (1 / s_i - 1 / s) / (1 / s_i - 1 / s_m)
f_log = np.log(s / s_i) / np.log(s_m / s_i)

# Random networks; 3 percent covers approximation and finite sample
seeds = range(4)
net70 = np.mean([network_conductivity(0.7, q, "bond", 1 / ratio)
                 for q in seeds])
emt70 = mixture_root(0.7, 1.0, 1 / ratio)
assert abs(net70 / emt70 - 1) < 0.03
f_bond, err_bond = network_fraction(
    "bond", (0.32, 0.36, 0.40, 0.44, 0.48), 0.1, 1 / ratio, seeds)
assert abs(f_bond - f3) < 0.04
f_grain, err_grain = network_fraction(
    "grain", (0.40, 0.45, 0.50, 0.55, 0.60), 0.1, 1 / ratio, seeds)

# Rough sizes of effects outside the model, round inputs.
# Heating is taken at fixed s. At fixed voltage and with the assumed
# transition width, its feedback drives the film to the metal, so there
# is no steady state near this s.
temperature, activation_eV, drift_K = 340.0, 0.3, 5.0
domain_nm, thickness_nm, length_um = 50.0, 500.0, 1.0
read_MV_cm, substrate_W_cmK, width_K = 0.001, 0.3, 10.0
hop_nm, barrier_eV, density_cm3 = 1.0, 0.3, 3e21
kT_eV = const.k * temperature / const.e
s_i_factor = np.exp(activation_eV / kT_eV
                    * (1 - temperature / (temperature + drift_K)))
f_drift = metal_fraction(s, s_m, s_i * s_i_factor)
heat_W_cm2 = s * (read_MV_cm * 1e6) ** 2 * thickness_nm * 1e-7
heating_K = heat_W_cm2 * length_um * 1e-4 / substrate_W_cmK
hop_ratio = field_i * read_MV_cm * 1e8 * hop_nm * 1e-9 / kT_eV
tunnel_nm = 1e9 * const.hbar / (
    2 * np.sqrt(2 * const.m_e * barrier_eV * const.e))
density = density_cm3 * 1e6
k_fermi = (3 * np.pi ** 2 * density) ** (1 / 3)
path_nm = 1e9 * (s_m * 100) * const.hbar * k_fermi / (density * const.e ** 2)

print(f"metallic conductivity: {s_m:.0f} S/cm")
print(f"insulating conductivity: {s_i:.1f} S/cm")
print(f"mixture conductivity: {s:.0f} S/cm")
print(f"metal fraction, 3D Bruggeman: {f3:.5f} (= {100*f3:.2f} percent)")
print(f"metal term (s_m-s)/(s_m+2s): {(s_m-s)/(s_m+2*s):.5f}")
print(f"insulator term (s_i-s)/(s_i+2s): {(s_i-s)/(s_i+2*s):.5f}")
print(f"mean field in metal / applied field: {field_m:.4f}")
print(f"mean field in insulator / applied field: {field_i:.4f}")
print(f"share of current density average from metal: {metal_share:.5f}")
print(f"slope df/ds: {slope:.4e} cm/S")
print(f"change of f for 10 percent change of s: {slope*0.1*s:.5f}")
print(f"metal fraction for perfect insulator: {f_limit:.5f}")
print(f"metal fraction for phase ratio 100: {f_ratio100:.5f}")
for f, value in forward.items():
    print(f"forward conductivity at f = {f:.4f}: {value:.4f} S/cm")
print(f"metal fraction, parallel layers: {f_parallel:.5f}")
print(f"metal fraction, series layers: {f_series:.5f}")
print(f"metal fraction, logarithmic mixing: {f_log:.5f}")
print(f"metal fraction, film-spanning cylinders: {f2:.5f}")
print(f"bond network s/s_m at f = 0.7: {net70:.4f}")
print(f"Bruggeman s/s_m at f = 0.7: {emt70:.4f}")
print(f"bond network fraction at s/s_m = 0.1, interpolated: {f_bond:.4f}")
print(f"  standard error over 4 samples, without interpolation bias: {err_bond:.4f}")
print(f"grain network fraction at s/s_m = 0.1: {f_grain:.4f}")
print(f"  standard error over 4 samples: {err_grain:.4f}")
print(f"temperature: {temperature:.0f} K; thermal energy: {kT_eV:.4f} eV")
print(f"activation energy: {activation_eV:.1f} eV; drift: {drift_K:.0f} K")
print(f"insulator conductivity factor after drift: {s_i_factor:.3f}")
print(f"inferred metal fraction, drift in s_i only: {f_drift:.5f}")
print(f"domain size: {domain_nm:.0f} nm; film: {thickness_nm:.0f} nm")
print(f"device length: {length_um:.0f} um; field: {read_MV_cm:.3f} MV/cm")
print(f"substrate heat conductivity: {substrate_W_cmK:.1f} W/(cm K)")
print(f"Joule heat per film area: {heat_W_cm2:.0f} W/cm2")
print(f"heating estimate q L/kappa, without feedback: {heating_K:.2f} K")
print(f"heating / assumed {width_K:.0f} K transition width: "
      f"{heating_K/width_K:.3f}")
print(f"hop length: {hop_nm:.0f} nm; hop energy / kT: {hop_ratio:.5f}")
print(f"tunnel decay length, {barrier_eV:.1f} eV barrier: {tunnel_nm:.3f} nm")
print(f"tunnel decay length / domain size: {tunnel_nm/domain_nm:.5f}")
print(f"metal carrier density: {density_cm3:.1e} cm^-3")
print(f"free-electron mean free path: {path_nm:.2f} nm")
print("checks complete")
```

Printed output:

```
metallic conductivity: 1000 S/cm
insulating conductivity: 0.1 S/cm
mixture conductivity: 100 S/cm
metal fraction, 3D Bruggeman: 0.39964 (= 39.96 percent)
metal term (s_m-s)/(s_m+2s): 0.75000
insulator term (s_i-s)/(s_i+2s): -0.49925
mean field in metal / applied field: 0.2500
mean field in insulator / applied field: 1.4993
share of current density average from metal: 0.99910
slope df/ds: 6.7007e-04 cm/S
change of f for 10 percent change of s: 0.00670
metal fraction for perfect insulator: 0.40000
metal fraction for phase ratio 100: 0.36364
forward conductivity at f = 0.2000: 0.2498 S/cm
forward conductivity at f = 0.3333: 7.0961 S/cm
forward conductivity at f = 0.4000: 100.5373 S/cm
forward conductivity at f = 0.5000: 250.2248 S/cm
metal fraction, parallel layers: 0.09991
metal fraction, series layers: 0.99910
metal fraction, logarithmic mixing: 0.75000
metal fraction, film-spanning cylinders: 0.54950
bond network s/s_m at f = 0.7: 0.5429
Bruggeman s/s_m at f = 0.7: 0.5501
bond network fraction at s/s_m = 0.1, interpolated: 0.3891
  standard error over 4 samples, without interpolation bias: 0.0005
grain network fraction at s/s_m = 0.1: 0.4953
  standard error over 4 samples: 0.0041
temperature: 340 K; thermal energy: 0.0293 eV
activation energy: 0.3 eV; drift: 5 K
insulator conductivity factor after drift: 1.160
inferred metal fraction, drift in s_i only: 0.39958
domain size: 50 nm; film: 500 nm
device length: 1 um; field: 0.001 MV/cm
substrate heat conductivity: 0.3 W/(cm K)
Joule heat per film area: 5000 W/cm2
heating estimate q L/kappa, without feedback: 1.67 K
heating / assumed 10 K transition width: 0.167
hop length: 1 nm; hop energy / kT: 0.00512
tunnel decay length, 0.3 eV barrier: 0.178 nm
tunnel decay length / domain size: 0.00356
metal carrier density: 3.0e+21 cm^-3
free-electron mean free path: 0.61 nm
checks complete
```
